# Pippard relations near a lambda line: margin comments

**Premises and conventions.** A fixed amount of one substance is in equilibrium under hydrostatic pressure $P$ at temperature $T$. Its Gibbs energy $G(T,P)$ gives $S=-(\partial G/\partial T)_P$ and $V=(\partial G/\partial P)_T>0$. The response functions are

$$C_P=T\left(\frac{\partial S}{\partial T}\right)_P,\qquad \alpha=\frac1V\left(\frac{\partial V}{\partial T}\right)_P,\qquad \kappa_T=-\frac1V\left(\frac{\partial V}{\partial P}\right)_T .$$

The lambda line is $T=\tau(P)$, with $\tau'(P)$ finite and nonzero. Its slope is $s=dP/dT=1/\tau'(P)$. Off the line $G$ has continuous second derivatives; on the line they may diverge. Each side of the line is treated separately.

**Comment 1: "Differentiate along the line."** If $C_P$ diverges on the line, the chain rule cannot be applied there. Apply it on a neighbouring curve instead:

$$T=\tau(P)+\theta,\qquad \theta=\text{constant}\neq0 .$$

On this curve $dT=\tau'(P)\,dP$, so at each pressure it has the same slope $s(P)$ as the lambda line. Derivatives along it carry the subscript $\theta$.

**Comment 2: the entropy relation.** The chain rule on the neighbouring curve gives

$$\left(\frac{dS}{dT}\right)_\theta=\left(\frac{\partial S}{\partial T}\right)_P+s\left(\frac{\partial S}{\partial P}\right)_T .$$

The first term is $C_P/T$. Since the mixed second derivatives of $G$ are equal, $(\partial S/\partial P)_T=-(\partial V/\partial T)_P=-V\alpha$. Hence

$$C_P=TVs\,\alpha+T\left(\frac{dS}{dT}\right)_\theta .$$

Division by $TV$ gives the first Pippard relation:

$$\frac{C_P}{TV}=s\,\alpha+A,\qquad A=\frac1V\left(\frac{dS}{dT}\right)_\theta .$$

**Comment 3: the volume relation.** The same step for $V$ gives

$$\left(\frac{dV}{dT}\right)_\theta=V\alpha-sV\kappa_T ,$$

and therefore the second Pippard relation:

$$\alpha=s\,\kappa_T+B,\qquad B=\frac1V\left(\frac{dV}{dT}\right)_\theta .$$

So far both relations are identities. They become statements about straight lines once the behaviour of $A$ and $B$ is known.

**Comment 4: "S and V vary smoothly parallel to the line."** What is needed first is that $A$ and $B$ have finite limits as $\theta\to0$ at fixed $P$. This follows from the following form of the Gibbs energy, adopted as a premise from here on:

$$G=g(T,P)-a(P)\,f(\theta),\qquad f=|\theta|^{2-m},\qquad \theta=T-\tau(P),\qquad 0<m<1 .$$

Here $g$ has continuous third derivatives, $a>0$ and $\tau$ have continuous second derivatives, and $\partial g/\partial P>0$ on the line. Primes on $f$ mean derivatives with respect to $\theta$, and primes on $a$ and $\tau$ mean derivatives with respect to $P$. Subscripts on $g$ mean partial derivatives. Then

$$S=-g_T+a f',\qquad V=g_P-a'f+\frac{a}{s}f' .$$

As $\theta\to0$, both $f$ and $f'$ vanish, while $f''=(2-m)(1-m)|\theta|^{-m}$ diverges. Thus $S$ and $V$ stay finite, and $V\to g_P>0$.

Now insert $S$ and $V$ into the two identities. The entropy relation needs

$$\frac{C_P}{T}=-g_{TT}+a f'',\qquad V\alpha=g_{PT}-a'f'+\frac as f'' .$$

In $C_P/T-sV\alpha$ the terms with $f''$ cancel:

$$VA=-g_{TT}-s\,g_{PT}+s\,a'f' .$$

For $VB$, differentiate $V$ along the neighbouring curve. There $d/dT=s\,d/dP$ at constant $\theta$, so $f$ and $f'$ are constants. The result is

$$VB=g_{PT}+s\,g_{PP}+a'f'-s\,a''f+s\,a\,\tau''f' .$$

Both right-hand sides are finite in the limit. If $g$ is the same function on both sides of the lambda line, the limits of $A$ and $B$ are also the same on both sides, even if the amplitudes $a$ differ.

**Comment 5: "Asymptotically straight."** Move towards the line at fixed pressure, so that $s$ is constant. Since $V\alpha$ contains $af''/s$, $|\alpha|\to\infty$. In a plot of $C_P/(TV)$ against $\alpha$, the vertical distance from the straight line

$$\frac{C_P}{TV}=s\,\alpha+\lim_{\theta\to0}A$$

is $|A-\lim A|$, which tends to zero. The straight line is therefore an asymptote. The same argument with $B$ applies to $\alpha$ against $\kappa_T$, because $\kappa_T=(\alpha-B)/s$ is unbounded too.

**Comment 6: "With slope s."** A curve can approach an asymptote while its local slope oscillates, so the slope needs its own argument. At fixed pressure,

$$\frac{d\,[C_P/(TV)]}{d\alpha}=s+\frac{\partial A/\partial T}{\partial\alpha/\partial T} .$$

*Numerator.* From $VA$,

$$\frac{\partial A}{\partial T}=\frac{1}{V}\frac{\partial (VA)}{\partial T}-\alpha A .$$

The first term is at most of order $f''$, through $s\,a'f''$. The second is of the same order, because $A$ is bounded and $\alpha$ grows as $f''$.

*Denominator.* Differentiating $\alpha$ gives

$$\frac{\partial\alpha}{\partial T}=\frac1V\left(g_{PTT}-a'f''+\frac as f'''\right)-\alpha^2 .$$

From the power law, $f''/f'''=-\theta/m\to0$. Also $\alpha^2/f'''$ is of order $|\theta|^{1-m}$, which vanishes because $m<1$. Hence $\partial\alpha/\partial T$ grows as $af'''/(sV)$.

The quotient is of order $f''/f'''$ and tends to zero, so the local slope tends to $s$.

For the second plot, $\partial B/\partial T$ is likewise at most of order $f''$. From $\kappa_T=(\alpha-B)/s$,

$$\frac{d\kappa_T}{d\alpha}=\frac1s\left(1-\frac{\partial B/\partial T}{\partial\alpha/\partial T}\right)\to\frac1s ,$$

and $d\alpha/d\kappa_T\to s$.

**Comment 7: "One singularity."** Eliminating $\alpha$ from the two relations gives

$$\frac{C_P}{TV}=s^2\kappa_T+sB+A .$$

With $A$ and $B$ bounded, the leading terms are

$$\frac{C_P}{TV}\simeq\frac{a f''}{V},\qquad \alpha\simeq\frac{a f''}{sV},\qquad \kappa_T\simeq\frac{a f''}{s^2V} .$$

All three diverge as $|\theta|^{-m}$, with amplitudes in the ratio $1:s^{-1}:s^{-2}$. The heat capacity and the compressibility tend to $+\infty$; the expansion coefficient diverges with the sign of $s$.

**Comment 8: numbers for a model of the α–β quartz line.** Take a model crystal whose lambda line is straight. The line is assumed to pass through $T_0=$ 846 K at a reference pressure $P_0$, with assumed $r=dT/dP=$ 0.26 K/MPa. Thus $s=1/r=$ 3.8462 MPa/K. With $p=P-P_0$, $t=T-T_0$ and $\theta=t-rp$, the model has

$$\frac{G}{V_0}=p+\alpha_0tp-\frac{\kappa_0p^2}{2}-\frac{c_0t^2}{2}-\frac43X_1\theta_1^{1/2}|\theta|^{3/2} .$$

Here $V_0$ is the volume at $T_0$ and $P_0$, and the zeros of $G$ and $S$ are chosen at that point. This is the form of Comment 4 with $m=1/2$ and constant $a$. The exponent and the following parameters are assumed:

- $\alpha_0=$ 50 ppm/K, where 1 ppm is $10^{-6}$
- $\kappa_0=$ 0.02 GPa⁻¹
- $c_0=$ 3000 J/(m³ K²)
- $X_1=$ 400 J/(m³ K²)
- $\theta_1=$ 1 K

At $p=0$ and a distance $x=T_0-T>0$ below the line, put $X=X_1(\theta_1/x)^{1/2}$. Differentiation of $G$ gives

$$v=\frac{V}{V_0}=1-\alpha_0x-2rX_1(\theta_1x)^{1/2},$$

$$\frac{C_P}{TV}=\frac{c_0+X}{v},\qquad \alpha=\frac{\alpha_0+rX}{v},\qquad \kappa_T=\frac{\kappa_0+r^2X}{v} .$$

| $x$ (K) | $C_P/V$ (MJ/(m³ K)) | $C_P/(TV)$ (J/(m³ K²)) | $\alpha$ (ppm/K) | $\kappa_T$ (GPa⁻¹) |
|---|---|---|---|---|
| 4 | 2.696 | 3202.0 | 102.06 | 0.033541 |
| 1 | 2.874 | 3400.9 | 154.04 | 0.047052 |

The chord between the two states has the slopes

$$\frac{\Delta[C_P/(TV)]}{\Delta\alpha}=s+\frac{\Delta A}{\Delta\alpha},\qquad \frac{\Delta\alpha}{\Delta\kappa_T}=s+\frac{\Delta B}{\Delta\kappa_T} ,$$

with $A=(c_0-s\alpha_0)/v$ and $B=(\alpha_0-s\kappa_0)/v$. Their values are 3.8268 MPa/K and 3.8469 MPa/K. The first is below $s$ by 0.50 percent, which is the contribution of $\Delta A$.

With both distances divided by 100, the first chord slope becomes 3.8460 MPa/K, closer to the model's $s=$ 3.8462 MPa/K.